\section*{How back-bond angles shift the energy of a dangling hybrid}

\section*{Question}

A silicon atom at a Si/SiO$_2$ interface has three bonds to silicon neighbours and one dangling hybrid. Its s and p levels are 7.2 eV apart. If all three angles between the back bonds widen by one degree from the tetrahedral value, how far does the bare energy of the dangling hybrid move, in which direction, and how does the shift scale? How much of it survives when the hybrid is coupled to its surroundings?

\section*{Answer}

\subsection*{What is being estimated}

Let $E_s$ and $E_p$ be the s and p energies of the threefold atom, with $\Delta=E_p-E_s>0$. The back-bond angle $\theta$ is the angle between two back bonds, and all three such angles are equal. The tetrahedral value $\theta_0$ has $\cos\theta_0=-1/3$, so $\theta_0=109.47^\circ$.

Two assumptions define the model. The four hybrids are orthonormal combinations of one s and three p orbitals, and each back hybrid points along its bond. The \emph{bare} energy is the expectation value of the free-atom Hamiltonian in the fourth, dangling hybrid. It is not yet the position of a level in the band gap.

\subsection*{The angle fixes the s weight}

Write the back hybrids as
\begin{equation}
b_i=\sqrt{a}\,s+\sqrt{1-a}\,p_i ,
\end{equation}
where $p_i$ is the p orbital along bond $i$ and $a$ is the s weight. Two p orbitals whose axes enclose the angle $\theta$ overlap by $\cos\theta$, so orthogonality of two back hybrids requires
\begin{equation}
a+(1-a)\cos\theta=0
\quad\Rightarrow\quad
a=\frac{-\cos\theta}{1-\cos\theta}.
\end{equation}
The single s orbital is shared among four orthonormal hybrids, so their s weights add to one. The dangling hybrid therefore has s weight
\begin{equation}
f=1-3a=\frac{1-\cos\theta+3\cos\theta}{1-\cos\theta}
=\frac{1+2\cos\theta}{1-\cos\theta}.
\label{f}
\end{equation}
Its p weight is $1-f$, and its bare energy is
\begin{equation}
E_d=fE_s+(1-f)E_p=E_p-f\Delta .
\label{Ed}
\end{equation}

At $\theta_0$, $f=(1/3)/(4/3)=1/4$. At $\theta=120^\circ$ the atom is planar, $f=0$, and the dangling orbital is pure p. At $\theta=90^\circ$ the back bonds are pure p and the dangling orbital is pure s. Outside this range the construction fails: below $90^\circ$ the weight $a$ would be negative, and three equal angles cannot exceed $120^\circ$.

Widening the angles flattens the atom. The back hybrids then take up more s character, the dangling hybrid loses it, and its energy rises.

\subsection*{Size of the shift}

Differentiating (\ref{f}) gives
\begin{align}
\frac{df}{d\theta}
&=\frac{-2\sin\theta(1-\cos\theta)-(1+2\cos\theta)\sin\theta}{(1-\cos\theta)^2}
=-\frac{3\sin\theta}{(1-\cos\theta)^2},\\
\frac{d^2f}{d\theta^2}
&=-\frac{3\cos\theta}{(1-\cos\theta)^2}+\frac{6\sin^2\theta}{(1-\cos\theta)^3}.
\end{align}
At $\theta_0$, $\sin\theta_0=2\sqrt2/3$ and $1-\cos\theta_0=4/3$. The first derivative is $-2\sqrt2\,(9/16)=-9\sqrt2/8$, and the second is $9/16+9/4=45/16$. For a widening $\delta$ in radians, (\ref{Ed}) then gives
\begin{equation}
\delta E_d=\Delta\left[\frac{9\sqrt2}{8}\,\delta-\frac{45}{32}\,\delta^2+O(\delta^3)\right].
\label{shift}
\end{equation}

With $\Delta=7.2$ eV the slope is 11.455 eV per radian. One degree is $\pi/180$ radian, so the linear term is
\begin{equation}
11.455\ \mathrm{eV}\times\frac{\pi}{180}=0.200\ \mathrm{eV}.
\end{equation}
The quadratic term is $-0.003$ eV, about 1.5\% of the linear one. Without expansion, the s weight falls from 0.2500 to 0.2227 and the energy rises by $7.2\times0.0273\approx0.197$ eV, or 0.0072 hartree. The answer for the bare hybrid is a rise of about 0.2 eV.

\subsection*{How it scales}

The bare shift is proportional to $\Delta$ at any angle, and for small changes it is proportional to $\delta$. The negative quadratic term makes narrowing slightly more effective than widening: one degree less lowers the energy by 0.203 eV. Flattening the atom completely raises the level by $\Delta/4=1.8$ eV over $10.53^\circ$, an average of about 0.17 eV per degree, so the linear rule overestimates large distortions of this sign.

If one angle widens while the other two stay fixed, the linear shift is one third as large. The energy is a symmetric function of the three angles, so its three partial derivatives are equal at the tetrahedral point, and together they make up the slope found above. The shift is then 0.067 eV.

The definition of the angle decides the sign. Let $\alpha$ be the angle between the axis of the dangling lobe and a back bond. Resolving two bond vectors along and across that axis, with their transverse parts $120^\circ$ apart, gives
\begin{equation}
\cos\theta=\cos^2\alpha-\tfrac12\sin^2\alpha=1-\tfrac32\sin^2\alpha .
\end{equation}
Differentiation gives $\sin\theta\,d\theta=3\sin\alpha\cos\alpha\,d\alpha$. In the tetrahedral geometry $\alpha=\theta_0$, hence $d\theta/d\alpha=3\cos\theta_0=-1$. Widening $\alpha$ by one degree makes the atom more pyramidal and \emph{lowers} the bare energy, by 0.207 eV.

\subsection*{What coupling to the neighbours does}

The dangling hybrid is not an eigenstate even of the free atom, because it is a mixture of two levels. To see what this does to the shift, give each neighbour one hybrid $o_i$ facing the central atom, at energy $E_p-\Delta/4$. Let it couple with strength $-V$ to the tetrahedral hybrid $t_i=(s+\sqrt3\,p_i)/2$ that faces it along the bond, and to nothing else. The neighbour hybrid turns with its bond, and $V$ is held fixed.

Set $E_p=0$ and let $d$ be the dangling hybrid. At $\theta_0$ all s weights are $1/4$, so $\langle d|H|b_i\rangle=-\Delta/4$. With the symmetric sums $b=\sum_i b_i/\sqrt3$ and $o=\sum_i o_i/\sqrt3$,
\begin{equation}
\langle d|H|b\rangle=-\frac{\sqrt3}{4}\Delta,\qquad
\langle o|H|b\rangle=-V,\qquad
\langle o|H|d\rangle=0 .
\end{equation}
Both $d$ and $o$ have energy $-\Delta/4$. A combination $c_d d+c_o o$ is therefore an eigenstate at that energy if its couplings to $b$ cancel:
\begin{equation}
c_o=-\kappa c_d,\qquad \kappa=\frac{\sqrt3\,\Delta}{4V},\qquad
w=c_d^2=\frac{1}{1+\kappa^2}.
\end{equation}
This nonbonding state is the dangling-bond level of the cluster, and $w$ is its weight on the dangling hybrid.

By the Hellmann--Feynman theorem, the slope of the level is the expectation value of $dH/d\theta$. In the fixed basis of s, p and neighbour hybrids, the coupling to s does not depend on angle. The state contains no p orbital perpendicular to the dangling axis $z$, so one coupling matters:
\begin{equation}
\langle o|H|p_z\rangle=\sqrt3\left(-\frac{\sqrt3}{2}V\cos\alpha\right)=-\frac32V\cos\alpha .
\end{equation}
The amplitude on $p_z$ is $(\sqrt3/2)c_d$. Hence
\begin{align}
\frac{dE}{d\alpha}
&=2\,(-\kappa c_d)\left(\frac{\sqrt3}{2}c_d\right)\frac32V\sin\alpha
=-\frac{3\sqrt3}{2}\,w\kappa V\sin\alpha\\
&=-\frac98\,w\Delta\,\frac{2\sqrt2}{3}
=-\frac{3\sqrt2}{4}\,w\Delta ,
\end{align}
and, since $d\theta=-d\alpha$ at this point,
\begin{equation}
\frac{dE}{d\theta}=\frac{3\sqrt2}{4}\,w\Delta=\frac23\,w\,\frac{dE_d}{d\theta}.
\label{cluster}
\end{equation}

The two reduction factors have separate origins. The factor $w$ appears because part of the state sits on the neighbours. The factor $2/3$ comes from the coupling between $d$ and $o$, which vanishes at $\theta_0$ but opens linearly as the angle changes and pulls the level back.

For $V=4$ eV, $\kappa=0.78$ and $w=0.622$. Equation (\ref{cluster}) gives $\tfrac23\times0.622\times0.200=0.083$ eV per degree. Diagonalizing the seven-orbital Hamiltonian on either side of $\theta_0$ gives the same 0.083 eV. With the $d$--$o$ coupling deleted it gives 0.124 eV, which is $w$ times the bare value. For $V=3$ and 5 eV the full results are 0.064 and 0.096 eV.

The scaling changes as well. Because $w$ falls as $\Delta$ grows, the cluster slope is not proportional to $\Delta$ at fixed $V$. It varies as $\Delta/(1+\kappa^2)$: it rises less than proportionally while $\kappa<1$, is largest at $\kappa=1$, and falls beyond. The case $V=3$ eV, with $\kappa=1.04$, already lies just past the maximum. For $V\gg\Delta$ it tends to two thirds of the bare slope, not to the bare slope itself. The value $2/3$ belongs to the coupling chosen here, in which the neighbour hybrid couples to $p_i$ and to s in the ratio $r=\sqrt3$. For a general ratio the level at large coupling is the combination of s and $p_z$ that does not couple to $o$. Its s weight is $r^2\cos^2\alpha/(1+r^2\cos^2\alpha)$, and the limit becomes $32r^2/(9+r^2)^2$. Common two-centre parameter sets for silicon have $r$ between about 1.1 and 1.6. This gives limits between about 0.4 and 0.6 (0.52 for $r=1.4$) and leaves a nonzero $d$--$o$ coupling at $\theta_0$. At the coupling strengths of these sets, with $\Delta=7.2$ eV, the seven-orbital slope lies between about 0.07 and 0.10 eV per degree.

\subsection*{One degree compared with the atom's own motion}

Let the threefold atom move by $u$ toward the plane of its three fixed neighbours, which lie at distance $R$ from the axis. If $h$ is its height above that plane, $\cot\alpha=-h/R$, so $d\alpha=\sin^2\!\alpha\,dh/R$. With bond length $\ell=R/\sin\alpha$ and $dh=-u$, the tetrahedral relation $d\theta=-d\alpha$ gives
\begin{equation}
\delta\theta=\frac{\sin\theta_0}{\ell}\,u .
\end{equation}
For $\ell=2.35$ \AA, one degree corresponds to a displacement of only 0.044 \AA.

Treat this motion as a harmonic mode of mass $M$ and frequency $\omega$. In atomic units its mean square displacement at temperature $T$ is
\begin{equation}
\langle u^2\rangle=\frac{1}{2M\omega}\coth\frac{\omega}{2k_BT}.
\end{equation}
With $M=28$ u, a quantum of 0.050 eV and $T=300$ K, the rms displacement is 0.045 \AA\ and the rms angle is $1.0^\circ$. Zero-point motion alone gives $0.9^\circ$. To first order the corresponding rms spread is 0.21 eV for the bare energy and 0.085 eV for the cluster level. The second figure still assumes that each neighbour hybrid turns with its bond; if the neighbour hybrids keep their direction, the seven-orbital slope with two-centre couplings is larger by a fifth to a quarter, about 0.08 to 0.12 eV per degree depending on the parameter set. A static widening of one degree is thus no larger than the fluctuation of the angle in this one-mode model. With the assumed quantum of 0.050 eV it shifts the centre of the distribution by about one standard deviation. That quantum is a rough input and may be too stiff, since the missing fourth bond softens motion along the axis. A quantum of 0.030 eV gives an rms angle of $1.6^\circ$, and one degree is then about 0.6 of a standard deviation.

\subsection*{Reading the number for a real interface}

The parameters are rough values in the regime of a silicon atom back-bonded to three silicon atoms and facing the oxide. Set beside a silicon gap of roughly 1.1 eV, a shift of 0.2 eV per degree would be large, and strain-induced variations of a degree or so would spread the levels over a sizeable part of the gap. One assumption that a real interface plainly breaks is that the hybrid is isolated. In the cluster model with $V=4$ eV, removing that assumption cuts the shift from 0.20 to 0.08 eV per degree. Electron repulsion in the dangling orbital, relaxation of more distant atoms and the electrostatic potential of the oxide are not included in either figure, and their effect has not been estimated here. The value 0.2 eV therefore measures the change of a constructed hybrid whose partners are forced to follow the bonds. The level itself rehybridizes much less: in the cluster with $V=4$ eV the s share of its weight on the central atom falls by only about 0.005 per degree, against 0.028 for the bare hybrid. The value should not be used directly as the shift of a measured trap level. The numerical output gives the values for each case.

\section*{Computed results}
\begin{verbatim}
s-p splitting: 7.2 eV
tetrahedral angle: 109.471 degrees
s weight at tetrahedral angle: 0.2500
s weight after +1 degree: 0.2227
bare energy below E_p, tetrahedral: 1.8000 eV
bare energy below E_p, +1 degree: 1.6031 eV
bare slope: 11.455 eV per radian
linear shift for +1 degree: 0.1999 eV
second-order term for 1 degree: -0.0031 eV
finite shift for +1 degree: 0.1969 eV
same finite shift: 0.00724 hartree
finite shift for -1 degree: -0.2030 eV
linear shift, one angle only +1 degree: 0.0666 eV
shift if axis-to-bond angle widens 1 degree: -0.2068 eV
total rise from tetrahedral to planar: 1.80 eV
Neighbour mixing, linear shifts for +1 degree:
V = 3.0 eV: dangling weight 0.481 (no unit)
  shift without direct coupling: 0.0961 eV
  shift of full cluster level: 0.0641 eV
V = 4.0 eV: dangling weight 0.622 (no unit)
  shift without direct coupling: 0.1244 eV
  shift of full cluster level: 0.0829 eV
V = 5.0 eV: dangling weight 0.720 (no unit)
  shift without direct coupling: 0.1440 eV
  shift of full cluster level: 0.0960 eV
cluster/bare slope ratio at V = 4.0 eV: 0.415 (no unit)
bond length: 2.35 angstrom
moving mass: 28 u
mode quantum: 0.050 eV
temperature: 300 K
height change for 1 degree: 0.0435 angstrom
rms height at temperature: 0.0447 angstrom
rms angle at temperature: 1.03 degrees
rms angle, zero-point only: 0.89 degrees
rms bare-energy spread: 0.205 eV
rms cluster-level spread: 0.085 eV
\end{verbatim}
